Double box averaging of a heterojunction potential and its asymptotic step

**Q:** You average the electrostatic potential of a junction over planes parallel to the interface, and you get a curve that swings by several eV in each crystal. Then you speak of "the step" across the junction. The curve has no limit on either side. What is the step?

**A:** It has to be defined. Let V(z) be the planar-averaged potential energy of an electron, with z along the interface normal. I assume that V is bounded and integrable on every finite interval, and that far from the interface it becomes the potential of a bulk crystal:

V(z) − P_L(z) → 0 as z → −∞,

V(z) − P_R(z) → 0 as z → +∞.

Here P_L has period a and P_R has period b. These are periods of the planar average along the normal, which can be shorter than the crystal's own repeat distance: two planes that differ by a sideways shift have the same average. Each periodic function has a cell mean,

m_L = (1/a) ∫₀ᵃ P_L(s) ds,  m_R = (1/b) ∫₀ᵇ P_R(s) ds,

and the asymptotic step is m_R − m_L. A difference of V between two chosen points would depend on where in the cells they lie.

**Q:** A cell mean seems to depend on where the cell starts, so you have only moved the arbitrariness.

**A:** It does not depend on the start. For a function P of period a, split the integral over a cell starting at c:

∫_c^{c+a} P ds = ∫_c^0 P ds + ∫_0^a P ds + ∫_a^{a+c} P ds.

In the last integral put s = t + a. Since P(t + a) = P(t), it equals ∫_0^c P dt, which cancels the first. What remains is ∫_0^a P ds, whatever c is.

This is also how a box average removes a ripple. Define

(B_w f)(z) = (1/w) ∫_{−w/2}^{w/2} f(z + u) du.

With w = a and f = P_L, the box covers one full cell for every z, so B_a P_L = m_L, a constant. In the same way B_b P_R = m_R.

**Q:** That handles each crystal with its own box. But the box of width a also passes over the right-hand crystal, where it is the wrong width. Why does it do no harm there?

**A:** Because the two averages commute. Apply both and call the result D:

D(z) = (B_b B_a V)(z) = (1/ab) ∫_{−b/2}^{b/2} dv ∫_{−a/2}^{a/2} du V(z + u + v).

V is bounded and the domain is finite, so the order of integration may be exchanged, and B_b B_a = B_a B_b. On the left-hand function,

B_b B_a P_L = B_b m_L = m_L,

since the average of a constant is that constant. On the right-hand function I use the other order:

B_b B_a P_R = B_a B_b P_R = B_a m_R = m_R.

Each ripple is removed by its own box, and the other box acts on a constant.

**Q:** You have averaged P_L and P_R, which are ideal crystals. The junction has V, which equals neither near the interface.

**A:** Then we need to know what part of V enters D at a given z. Put s = u + v in the double integral. For fixed s, the allowed values of u lie in [−a/2, a/2] and also in [s − b/2, s + b/2], because v = s − u must lie in its own box. The length of this overlap, divided by ab, is the weight of V(z + s):

D(z) = ∫ K(s) V(z + s) ds,

K(s) = 1/max(a,b) for |s| ≤ |a − b|/2,

K(s) = [(a + b)/2 − |s|]/(ab) for |a − b|/2 ≤ |s| ≤ (a + b)/2,

and K = 0 beyond. In the first range the shorter box lies wholly inside the longer one, so the overlap is min(a,b), and min(a,b)/(ab) = 1/max(a,b). The weight is a trapezoid, even and nowhere negative. Its area is 1, because averaging the constant 1 gives 1.

We know that ∫ K(s) P_L(z + s) ds = m_L. Subtracting,

D(z) − m_L = ∫ K(s) [V(z + s) − P_L(z + s)] ds.

Since K ≥ 0 has unit area, the right-hand side is no larger than the largest departure inside the window:

|D(z) − m_L| ≤ sup over |s| ≤ (a + b)/2 of |V(z + s) − P_L(z + s)|.

As z → −∞ the whole window, whose width is fixed, moves into the region where V − P_L → 0, so D → m_L. The same argument with P_R gives D → m_R on the right. Therefore

D(+∞) − D(−∞) = m_R − m_L.

The bound also states the limitation. The ripple is gone where the window sees bulk potential. Closer in, D is a smeared curve that mixes both crystals with the interface, and its local values should not be read as a physical profile.

**Q:** Why two boxes? One wide box would surely flatten everything.

**A:** Take one Fourier component exp(iGz) of a ripple of period p, with G = 2πn/p and n a nonzero integer. A box of width w gives

(1/w) ∫_{−w/2}^{w/2} exp[iG(z + u)] du = exp(iGz) sin(Gw/2)/(Gw/2),

and Gw/2 = πnw/p. The harmonic is multiplied by

sin(πnw/p)/(πnw/p).

If the first harmonic is present, it vanishes only when w/p is a nonzero integer, and then all the higher ones vanish too. One box can therefore clear both sides only if w is a common multiple of a and b. For a = 1.54 Å and b = 1.90 Å the smallest common multiple is 95 × 1.54 = 77 × 1.90 = 146.3 Å. Two boxes do the work with a total window of a + b = 3.44 Å. A wide box of another width leaves some ripple. Each harmonic is reduced at least to the fraction p/(πnw), so the upper limit falls as 1/w, while the ripple itself rises and falls with w below that limit.

**Q:** And if I get a period slightly wrong, is the step wrong as well?

**A:** A ripple survives, but it is centred on the right level. For any even or uneven weight K of unit area, average the filtered bulk potential over a true cell of period p:

(1/p) ∫_0^p dz ∫ K(s) P(z + s) ds = ∫ K(s) m ds = m.

The inner average over z is the cell mean m for every s. So the error of a single reading is bounded by the surviving ripple, and averaging the readings over a true cell removes it.

**Q:** I would like to see numbers, with a potential whose step is known by some other means.

**A:** Take a (110) junction between cubic SiC and an unnamed tetrahedral partner. The orientation matters: each (110) plane of SiC contains equal numbers of Si and C atoms and is neutral, and it is a mirror plane of the crystal, so it has no dipole along the normal. A stack of such planes therefore carries no macroscopic field. The spacings are a = 1.54 Å, roughly that of SiC, and b = 1.90 Å. A cubic edge is 2√2 p for plane spacing p, and one formula unit with eight valence electrons occupies the area (edge)²/√2 = 8p²/√2. The areal density is then

σ = 8√2/(8p²) = √2/p²,

or 0.596 e/Å² on the left and 0.392 e/Å² on the right.

Each plane is modelled by a Gaussian of ion charge of width s = 0.30 Å and an equal, wider Gaussian of electrons, of width t = 0.60 Å on the left and 0.70 Å on the right. These widths are chosen, not computed. The planes nearest the interface sit at −a/2 and +b/2. Finally, 0.002 electrons per Å² are moved from the right one of these to the left one, to form an interface dipole. The moved charge has a Gaussian width of 0.60 Å at both places.

**Q:** How do you get the bulk means without averaging the potential?

**A:** From Poisson's equation. In atomic units the electrostatic potential φ obeys φ'' = −4πρ after planar averaging, since the in-plane derivatives average to zero over a lateral cell. The electron has charge −1, so V = −φ and

V'' = 4πρ,

where ρ is the charge density, positive for ions. Let v(x) be the energy due to one neutral symmetric plane with charge q(x), taken as zero far away. Two integrations by parts give

∫ x² v'' dx = [x² v' − 2x v] + 2 ∫ v dx = 2 ∫ v dx,

because v and v' vanish at the ends faster than any power. With v'' = 4πq,

∫ v dx = 2π ∫ x² q dx = 2πσ(s² − t²),

since a unit Gaussian of width s has second moment s². In a crystal with spacing p, the pieces of v that all the planes put into one cell add up to the whole integral of one v. Hence

m = 2πσ(s² − t²)/p.

It is negative because the electrons extend beyond the ions: an electron passing through the plane is attracted.

For numbers, restore the factor e²/(4πε₀) = 14.40 eV Å:

m_L = 2π × 14.40 × 0.5963 × (0.09 − 0.36)/1.54 = −9.46 eV,

m_R = 2π × 14.40 × 0.3917 × (0.09 − 0.49)/1.90 = −7.46 eV.

These two numbers are the means of each crystal on its own, measured from the vacuum beyond whole planes. In the junction P_L and P_R also carry the constant shifts caused by the transferred charge, so the cell means that enter the proof are the plateaus found next, not these values. The neutral planes thus contribute a step of +2.00 eV.

The moved electrons leave charge −n at −a/2 and +n at +b/2, with n = 0.002 e/Å². A sheet of charge q at z₀ gives 2πq|z − z₀|, which has the second derivative 4πq δ(z − z₀). Well outside its width, a Gaussian layer centred at z₀ gives the same. Far to the left the pair gives

2πn[(b/2 − z) − (−a/2 − z)] = πn(a + b),

and far to the right it gives −πn(a + b). The dipole step is

−2πn(a + b) = −2π × 14.40 × 0.002 × 3.44 = −0.62 eV.

Half of it, 0.31 eV, raises the left level and half lowers the right one. The predicted plateaus are −9.15 eV and −7.77 eV, and the step is 1.997 − 0.622 = 1.375 eV, or 0.0505 hartree.

**Q:** And does the filtered potential show that?

**A:** These are some values, in Å and eV:

z  V  box a only  both boxes
−6  −6.35  −9.15  −9.15
−2  −10.13  −9.15  −9.16
0  −4.97  −8.01  −8.44
2  −4.45  −6.96  −7.75
4  −4.91  −7.12  −7.77
6  −5.66  −7.35  −7.77
8  −6.66  −7.61  −7.77

The raw ripples are 7.1 eV peak to peak on the left and 7.4 eV on the right, over five times the step. Box a alone flattens the left side but leaves 1.63 eV on the right, larger than the step itself. The ratio 1.63/7.42 = 0.220 is close to the first-harmonic factor for w/p = 1.54/1.90, also 0.220. With box b alone, 1.23 eV remains on the left. With both boxes the step is 1.374755 eV, which agrees with the formula to all the printed digits.

At z = −2 Å the double average lies slightly below the left plateau, and at z = 2 Å slightly above the right one. Both windows reach to within 0.28 Å of the interface, where V is not bulk-like, so the departures are the weighted integral of V − P_L or V − P_R written above.

**Q:** Where may I start to trust a plateau?

**A:** In this model V agrees with bulk to 1 meV for z below −2.11 Å and above 2.29 Å. Adding the window half-width (a + b)/2 = 1.72 Å, the bound guarantees D to 1 meV below −3.83 Å and above about 4.00 Å. The actual curve does better: scanned in steps of 0.05 Å, it is flat to 1 meV from −2.90 Å outwards on the left and from 3.10 Å outwards on the right.

In a periodic supercell each layer lies between two interfaces. If both are like this one, a guaranteed plateau needs a layer thicker than 2 × 3.83 = 7.7 Å on the left and 2 × 4.00 = 8.0 Å on the right. Atomic relaxation that reaches deeper into the layers adds to these lengths.

**Q:** A potential step ought to be a dipole layer. Your planes are neutral and symmetric, so the only dipole is that of the transferred electrons, and it gives −0.62 eV. Where do the other 2.00 eV come from?

**A:** Apply both boxes to Poisson's equation. They commute with differentiation, so

D'' = 4πρ̄,

where ρ̄ is the doubly averaged charge. In bulk D is constant, so ρ̄ = 0 there, and what is left sits at the interface. Choose z₁ and z₂ on the two plateaus, where D' = 0. Then

4π ∫ z ρ̄ dz = ∫ z D'' dz = [z D' − D] = −[D(z₂) − D(z₁)],

ΔD = −4π ∫ z ρ̄ dz,

with all integrals from z₁ to z₂. Evaluated from the averaged charge, this gives 1.374755 eV, the same as from the potential.

Your sum over whole planes answers a different question. In a finite stack it gives the difference between the vacuum levels beyond the two outer surfaces. Going through the stack from left to right, one meets three steps: from vacuum into the left crystal, across the interface, and out of the right crystal,

−9.459 + 1.375 + 7.462 = −0.622 eV.

The averaged charge has a dipole at each outer surface as well as at the interface. Summing whole planes lumps the three together. For an infinite crystal the surfaces are pushed away but their share does not shrink, which is why one may not integrate plane by plane and then add.

**Q:** Devices have doping and built-in fields. Then there are no plateaus at all.

**A:** Not near the interface. Beyond the depleted regions the potential can become periodic again, but the asymptotic step then includes the whole band bending and is no longer the step at the interface. If a field persists throughout, the asymptotic step does not exist. In both cases the filter still treats the smooth part well. Add Fz + κz²/2 to a bulk potential. Over a centred box the mean of u is 0 and the mean of u² is w²/12, so

B_w z = z,  B_w z² = z² + w²/12.

After both boxes the linear term is unchanged, and the quadratic term becomes

κz²/2 + κ(a² + b²)/24.

For a rough device case take 10¹⁸ dopants per cm³, relative permittivity 10 and a band bending of 1 eV. In the depleted region κ = 4π × 14.40 × 10⁻⁶/10 = 1.8 × 10⁻⁵ eV/Å². The offset κ(a² + b²)/24 is 4.5 × 10⁻⁶ eV, which is negligible. The field is not. From κW²/2 = 1 eV the depletion width is W = 332 Å, and the peak field κW is 0.60 MV/cm. If the levels are read at −3.83 Å and 4.00 Å and this field holds on both sides, as with equal doping and 1 eV of bending on each side, it alone adds or removes 0.047 eV, about 3% of the step. If the 1 eV is instead shared between two sides doped 10¹⁸ per cm³, the peak field is about 0.43 MV/cm and the error 0.033 eV. If the other side is doped so heavily that the field dies within a few Å there, the error is also smaller than 0.047 eV.

The cure is to fit the smooth trend on each side and extrapolate both fits to one plane. If the slopes are F_L and F_R, moving that plane by δ changes the step by (F_R − F_L)δ to first order. With equal slopes the choice of plane does not matter to first order, though a difference in curvature, κ_R − κ_L, still changes the step by (κ_R − κ_L)δ²/2. With unequal slopes the plane has to be stated.

**Q:** How close is 1.37 eV to a real SiC junction?

**A:** It is a property of the model, not a prediction. The spacing of SiC is realistic, as are the doping and permittivity as rough values; the Gaussian widths and the charge transfer are assumptions. The step is sensitive to both. A further 0.001 electrons per Å² moved the same way, all else fixed, changes it by −0.31 eV. Widening the left electron Gaussian from 0.60 to 0.61 Å changes it by 2π × 14.40 × 0.5963 × (0.3721 − 0.3600)/1.54 = +0.42 eV. In a real junction the electrons settle self-consistently, so a computed charge density is needed.

The lattice mismatch is also large, since 1.90/1.54 = 1.23. Five SiC cells nearly match four partner cells. The lateral cells are proportional to the plane spacings, so one can compare 5 × 1.54 = 7.70 Å with 4 × 1.90 = 7.60 Å, which leaves a lateral stretch of 1.32% in the partner. Suppose that its planes move closer by the same percentage, a rough assumption, with the electron number per formula unit and the Gaussian widths held fixed. The volume then grows by about 1.3%, m_R becomes shallower in proportion, and the bulk part of the step rises by 0.096 eV. That is a real change of the potential, which the filter should report. Boxes left at the unstrained b leave a ripple of 0.019 eV peak to peak; using the strained spacing removes it. These two numbers depend on the assumed contraction: with the elastic constants of silicon the (110) planes close up by only about half the lateral stretch, the volume grows by about 2%, the shift is about 0.14 eV and the leftover ripple about 0.010 eV. Heating by 300 K, with a rough expansion coefficient of 4 × 10⁻⁶ per K on both sides and the same quantities fixed, changes the bulk part of the step by −0.007 eV. Misfit dislocations and the sideways variation of the potential are outside the model, and I have no number for them.

**Q:** Suppose I have the step from a proper calculation. Is it the valence-band offset?

**A:** Not yet. Let ε_L and ε_R be the valence-band edges of the two bulk crystals, each measured from its own mean potential. In the junction the edges lie at D(−∞) + ε_L and D(+∞) + ε_R, so

E_v,R − E_v,L = (ε_R − ε_L) + [D(+∞) − D(−∞)].

The bulk energies must be calculated with the same description of the ions, and at the same strain, as the junction. The formula for m shows why: it contains the ion width s, so changing the ion model shifts the mean potential. Neither term on the right has a physical meaning separately from that choice.

The proof itself fails if a side has no periodic bulk limit. A random alloy in a small cell, or a layer too thin to recover its bulk potential, can still be passed through two boxes and may give a smooth curve. Smoothness is then no evidence that m_L or m_R has been reached. A better test is whether V agrees with a separately calculated bulk potential, up to a constant, over a region wider than the window. Even this establishes only the local level: slow band bending farther out can still separate it from the asymptotic one. The full set of computed values is in the numerical output below.

Computed results

```
left spacing a                       1.54 angstrom
right spacing b                      1.90 angstrom
ion width                            0.30 angstrom
electron width left, right           0.60, 0.70 angstrom
areal density left, right            0.5963, 0.3917 e/angstrom^2
electrons moved right to left        0.0020 e/angstrom^2
width of moved charge                0.60 angstrom
e^2/(4 pi eps0)                      14.3996 eV angstrom
bulk mean left, right                -9.4591, -7.4618 eV
bulk part of step                    1.9972 eV
interface dipole part of step        -0.6225 eV
plateau left, right (formula)        -9.1478, -7.7731 eV
step from formula                    1.374755 eV
step from averaged potential         1.374755 eV
step from averaged charge            1.374755 eV
step, converted                      0.050521 hartree
raw ripple, peak to peak, left       7.1192 eV
raw ripple, peak to peak, right      7.4243 eV
right ripple after box a only        1.6332 eV
left ripple after box b only         1.2306 eV
first-harmonic factor, box a, right  0.2202
first-harmonic factor, box b, left   -0.1729
largest plateau error, both boxes    1.2e-14 eV
window half-width (a+b)/2            1.72 angstrom
V bulk-like to 1 meV outside         -2.11, 2.29 angstrom
D surely flat to 1 meV outside       -3.83, 4.00 angstrom
D found flat to 1 meV outside        -2.85, 3.05 angstrom
profile: z (angstrom), V, box a only, both boxes (eV)
   -8.0    -7.8581    -9.1478    -9.1478
   -6.0    -6.3482    -9.1478    -9.1478
   -4.0   -12.0968    -9.1478    -9.1478
   -2.0   -10.1349    -9.1539    -9.1620
   -1.0   -11.2805    -9.1916    -8.9956
    0.0    -4.9682    -8.0062    -8.4398
    1.0   -11.5712    -8.4660    -7.8979
    2.0    -4.4500    -6.9567    -7.7515
    4.0    -4.9127    -7.1194    -7.7731
    6.0    -5.6608    -7.3457    -7.7731
    8.0    -6.6607    -7.6119    -7.7731
residual strain, 5:4 cell            1.32 percent
step change from that strain         0.0956 eV
ripple left by unadjusted boxes      0.0192 eV
rough expansion coefficient          4.0e-06 per K
step change on heating by 300 K      -0.0072 eV
rough doping                         1e+18 cm^-3
rough permittivity, band bending     10, 1.0 eV
depletion width                      332 angstrom
peak depletion field                 0.602 MV/cm
field error between safe points      0.0471 eV
offset from curvature                4.5e-06 eV
step change, 0.001 e/A^2 more moved  -0.3112 eV
```
